# Thermal Mismatch Stress in a Thin Coating on a Thick Substrate: a numerical check

```python
"""Thermal mismatch stress in a thin coating bonded to a thick substrate.

Result under test:  sigma = E/(1-nu) * (alpha_s - alpha_c) * (T_final - T_hot)
E, nu      Young modulus and Poisson ratio of the coating
alpha_c/s  linear expansion coefficients of coating and substrate
T_hot      stress-free temperature; T_final is the temperature after cooling
h, H       thicknesses of coating and substrate
Tension is positive. Stresses are in Pa inside the program, MPa in the output.
"""
import numpy as np
from scipy.sparse import bmat, csr_matrix, kron
from scipy.sparse.linalg import spsolve

E, nu = 50e9, 0.2
alpha_c, alpha_s = 11e-6, 14e-6
T_hot, T_final = 1300.0, 300.0
h, H = 0.25e-3, 3.0e-3
E_s, nu_s = 200e9, 0.3
MPa = 1e6


def hooke_constrained(young, poisson, strain, directions):
    """Solve Hooke's law: given elastic strain along the constrained
    directions, zero stress along the others. Returns stress and strain."""
    compliance = (np.eye(3) * (1 + poisson) - poisson * np.ones((3, 3))) / young
    held = list(range(directions))
    stress = np.zeros(3)
    stress[held] = np.linalg.solve(compliance[np.ix_(held, held)],
                                   np.full(directions, strain))
    return stress, compliance @ stress


def coating_stress(young=E, a_c=alpha_c, t_free=T_hot, t_coat=T_final):
    """Biaxial stress from the free strains of the two layers."""
    strain = alpha_s * (T_final - t_free) - a_c * (t_coat - t_free)
    return hooke_constrained(young, nu, strain, 2)[0][0]


def bilayer(thick_c, thick_s, may_bend):
    """Coating stress (mean, interface, top) from force and moment balance,
    integrated through the thickness by Gauss quadrature."""
    m_c, m_s = E / (1 - nu), E_s / (1 - nu_s)
    free = (alpha_c - alpha_s) * (T_final - T_hot)
    points, weights = np.polynomial.legendre.leggauss(3)
    matrix, load = np.zeros((2, 2)), np.zeros(2)
    for bottom, thick, modulus, eigen in ((0.0, thick_s, m_s, 0.0),
                                          (thick_s, thick_c, m_c, free)):
        for p, w in zip(points, weights):
            z = bottom + thick * (1 + p) / 2
            shape = np.array([1.0, z / thick_s])
            matrix += modulus * thick * w / 2 * np.outer(shape, shape)
            load += modulus * thick * w / 2 * eigen * shape
    if may_bend:
        e0, slope = np.linalg.solve(matrix, load)
    else:
        e0, slope = load[0] / matrix[0, 0], 0.0
    heights = np.array([thick_s + thick_c / 2, thick_s, thick_s + thick_c])
    return m_c * (e0 + slope * heights / thick_s - free)


def line_matrices(cells, side):
    """Integrals of N_a N_b, N_a' N_b' and N_a' N_b for linear functions N."""
    mass, stiff, mixed = (np.zeros((cells + 1, cells + 1)) for _ in range(3))
    for k in range(cells):
        pair = slice(k, k + 2)
        mass[pair, pair] += side / 6 * np.array([[2, 1], [1, 2]])
        stiff[pair, pair] += np.array([[1, -1], [-1, 1]]) / side
        mixed[pair, pair] += np.array([[-0.5, -0.5], [0.5, 0.5]])
    return csr_matrix(mass), csr_matrix(stiff), csr_matrix(mixed)


def edge_profile(n, length=20, side_held=False):
    """Plane-strain finite elements, coating of unit thickness on a rigid
    base, symmetry plane at x = 0, side face at x = length free or held.
    Displacements u (along x) and w (along z) are relative to the substrate.
    Returns distance from the side face and thickness-averaged sigma_xx."""
    lam = E * nu / ((1 + nu) * (1 - 2 * nu))
    mu = E / (2 * (1 + nu))
    push = (3 * lam + 2 * mu) * (alpha_c - alpha_s) * (T_final - T_hot)
    side, columns = 1.0 / n, n * length
    mass_x, stiff_x, mixed_x = line_matrices(columns, side)
    mass_z, stiff_z, mixed_z = line_matrices(n, side)
    uu = (lam + 2 * mu) * kron(stiff_x, mass_z) + mu * kron(mass_x, stiff_z)
    ww = mu * kron(stiff_x, mass_z) + (lam + 2 * mu) * kron(mass_x, stiff_z)
    uw = lam * kron(mixed_x, mixed_z.T) + mu * kron(mixed_x.T, mixed_z)
    stiffness = bmat([[uu, uw], [uw.T, ww]]).tocsr()
    one_x, one_z = np.ones(columns + 1), np.ones(n + 1)
    force = push * np.concatenate([np.kron(mixed_x @ one_x, mass_z @ one_z),
                                   np.kron(mass_x @ one_x, mixed_z @ one_z)])
    moves = np.ones((2, columns + 1, n + 1), dtype=bool)
    moves[:, :, 0] = False
    moves[0, 0, :] = False
    if side_held:
        moves[0, -1, :] = False
    loose = np.flatnonzero(moves.ravel())
    solution = np.zeros(moves.size)
    solution[loose] = spsolve(stiffness[loose][:, loose].tocsc(), force[loose])
    u, w = solution.reshape(moves.shape)
    strain_x = np.diff(u @ (mass_z @ one_z)) / side
    stretch = w[:, -1] - w[:, 0]
    strain_thick = (stretch[1:] + stretch[:-1]) / 2
    sigma_xx = (lam + 2 * mu) * strain_x + lam * strain_thick - push
    distance = length - (np.arange(columns) + 0.5) * side
    return distance[::-1], sigma_xx[::-1]


# Derived formulas
dT = T_final - T_hot
strain = (alpha_s - alpha_c) * dT
M_c, M_s = E / (1 - nu), E_s / (1 - nu_s)
sigma = M_c * strain
strain_z = -2 * nu / (1 - nu) * strain

# Hooke's law solved directly, for one, two and three constrained directions
one, two, three = (hooke_constrained(E, nu, strain, k) for k in (1, 2, 3))
assert np.isclose(two[0][0], sigma, rtol=1e-10)
assert np.isclose(two[1][2], strain_z, rtol=1e-10)
assert np.isclose(one[0][0], E * strain, rtol=1e-10)
assert np.isclose(three[0][0], E * strain / (1 - 2 * nu), rtol=1e-10)
assert np.isclose(abs(sigma), 187.5e6, rtol=1e-10)
# A coating that expands more than the substrate must end in tension
assert coating_stress(a_c=alpha_s + 3e-6) > 0 > sigma

# Finite substrate
flat = bilayer(h, H, False)
bent = bilayer(h, H, True)
flat_factor = 1 / (1 + M_c * h / (M_s * H))
assert np.isclose(flat[0], sigma * flat_factor, rtol=1e-9)
thin = 1e-4
loss_thin = 1 - bilayer(thin * H, H, True)[0] / sigma
assert abs(loss_thin / (4 * M_c * thin / M_s) - 1) < 0.01
loss_estimate = 4 * M_c * h / (M_s * H)

# Side face held: the whole strip must carry the biaxial stress
held_error = np.max(np.abs(edge_profile(8, 4, True)[1] / sigma - 1))
assert held_error < 1e-8, f"held strip, relative error {held_error:.3e}"

# Free edge: interior recovers the formula, the side face is unloaded
distance, profile = edge_profile(12)
distance_coarse, profile_coarse = edge_profile(8)
ratio = {d: np.interp(d, distance, profile) / sigma for d in (0.5, 1, 2, 4)}
report = f"interior {profile[-1]/sigma:.6f}, edge {profile[0]/sigma:.4f}, {ratio}"
assert abs(profile[-1] / sigma - 1) < 1e-3, report
assert profile[0] / sigma < 0.3, report
for d in ratio:
    coarse = np.interp(d, distance_coarse, profile_coarse) / sigma
    assert abs(coarse - ratio[d]) < 0.01, f"{report}, coarse {coarse:.4f}"
assert abs(ratio[4] - 1) < 0.05, report

# Trial changes of the input
change_alpha = coating_stress(a_c=alpha_c - 1e-6) - sigma
change_creep = coating_stress(t_free=T_hot - 200) - sigma
change_hot = coating_stress(t_coat=T_final + 100) - sigma
dense = coating_stress(young=200e9)
assert np.isclose(change_hot, -M_c * alpha_c * 100, rtol=1e-9)

print(f"Coating modulus: {E/1e9:.0f} GPa, Poisson ratio {nu:.1f}")
print(f"Expansion, coating: {alpha_c*1e6:.1f} 1e-6/K")
print(f"Expansion, substrate: {alpha_s*1e6:.1f} 1e-6/K")
print(f"Stress-free and final temperature: {T_hot:.0f} K, {T_final:.0f} K")
print(f"Thickness, coating and substrate: {h*1e3:.2f} mm, {H*1e3:.2f} mm")
print(f"Substrate modulus: {E_s/1e9:.0f} GPa, Poisson ratio {nu_s:.1f}")
print(f"Free strain, coating: {alpha_c*dT*100:.2f} %")
print(f"Free strain, substrate: {alpha_s*dT*100:.2f} %")
print(f"Elastic in-plane strain of coating: {strain*100:.3f} %")
print(f"Biaxial modulus, coating: {M_c/1e9:.2f} GPa")
print(f"Biaxial modulus, substrate: {M_s/1e9:.1f} GPa")
print(f"Biaxial stress, formula: {sigma/MPa:.2f} MPa")
print(f"Biaxial stress, Hooke equations solved: {two[0][0]/MPa:.2f} MPa")
print(f"Biaxial stress, finite-element interior: {profile[-1]/MPa:.2f} MPa")
print(f"Elastic thickness strain: {strain_z*100:.3f} %")
print(f"Total thickness strain: {(alpha_c*dT+strain_z)*100:.3f} %")
print(f"Stress, one direction constrained: {one[0][0]/MPa:.1f} MPa")
print(f"Stress, three directions constrained: {three[0][0]/MPa:.1f} MPa")
print(f"Finite substrate held flat, stress: {flat[0]/MPa:.1f} MPa")
print(f"Finite substrate held flat, loss: {(1-flat[0]/sigma)*100:.2f} %")
print(f"Substrate free to bend, mean stress: {bent[0]/MPa:.1f} MPa")
print(f"Substrate free to bend, at interface: {bent[1]/MPa:.1f} MPa")
print(f"Substrate free to bend, at top: {bent[2]/MPa:.1f} MPa")
print(f"Substrate free to bend, mean loss: {(1-bent[0]/sigma)*100:.2f} %")
print(f"Thin-coating estimate of that loss: {loss_estimate*100:.2f} %")
for d, value in ratio.items():
    print(f"Rigid base, mean stress {d} thicknesses from edge: {value*100:.0f} % of full")
print(f"Change, mismatch larger by 1e-6/K: {change_alpha/MPa:.1f} MPa")
print(f"Change, stress-free point 200 K lower: {change_creep/MPa:+.1f} MPa")
print(f"Change, coating 100 K hotter: {change_hot/MPa:.2f} MPa")
print(f"Stress with dense-coating modulus 200 GPa: {dense/MPa:.0f} MPa")
print("PASS")
```

It prints:

```
Coating modulus: 50 GPa, Poisson ratio 0.2
Expansion, coating: 11.0 1e-6/K
Expansion, substrate: 14.0 1e-6/K
Stress-free and final temperature: 1300 K, 300 K
Thickness, coating and substrate: 0.25 mm, 3.00 mm
Substrate modulus: 200 GPa, Poisson ratio 0.3
Free strain, coating: -1.10 %
Free strain, substrate: -1.40 %
Elastic in-plane strain of coating: -0.300 %
Biaxial modulus, coating: 62.50 GPa
Biaxial modulus, substrate: 285.7 GPa
Biaxial stress, formula: -187.50 MPa
Biaxial stress, Hooke equations solved: -187.50 MPa
Biaxial stress, finite-element interior: -187.50 MPa
Elastic thickness strain: 0.150 %
Total thickness strain: -0.950 %
Stress, one direction constrained: -150.0 MPa
Stress, three directions constrained: -250.0 MPa
Finite substrate held flat, stress: -184.1 MPa
Finite substrate held flat, loss: 1.79 %
Substrate free to bend, mean stress: -173.2 MPa
Substrate free to bend, at interface: -174.1 MPa
Substrate free to bend, at top: -172.4 MPa
Substrate free to bend, mean loss: 7.61 %
Thin-coating estimate of that loss: 7.29 %
Rigid base, mean stress 0.5 thicknesses from edge: 41 % of full
Rigid base, mean stress 1 thicknesses from edge: 62 % of full
Rigid base, mean stress 2 thicknesses from edge: 85 % of full
Rigid base, mean stress 4 thicknesses from edge: 98 % of full
Change, mismatch larger by 1e-6/K: -62.5 MPa
Change, stress-free point 200 K lower: +37.5 MPa
Change, coating 100 K hotter: -68.75 MPa
Stress with dense-coating modulus 200 GPa: -750 MPa
PASS
```
